# The lattice quantum of an ion crossing silicon along [100]: test program

```python
"""
Result under test: an ion moving at speed v along [100] of silicon (cube edge a)
meets a lattice that repeats after the time a/v, with energy quantum Q = h v / a.
For Bloch electrons and a weak ion potential, transitions grow steadily when
    E_final - E_initial = hbar v (dk + 2 pi n / a),   n integer,
where dk is the change of crystal wave number along the path.
On the centre of the open channel the scalar potential keeps only every fourth
harmonic, while the sideways field keeps the odd ones, including the first.
The lattice sums and the dynamics use Hartree atomic units; printed units are
stated on each line.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import k0

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
SPEED_AU = const.physical_constants["atomic unit of velocity"][0]
a_m = const.physical_constants["lattice parameter of silicon"][0]
a_nm = a_m * 1e9
a = a_nm / BOHR_NM
g = 2 * np.pi / a

# ---------- main numbers ----------
period_s = a_m / SPEED_AU
quantum_eV = const.h / period_s / const.e
proton_eV = 0.5 * const.m_p * SPEED_AU**2 / const.e
density = 32 / a_m**3
plasma_eV = const.hbar * np.sqrt(
    density * const.e**2 / (const.epsilon_0 * const.m_e)) / const.e
assert abs(quantum_eV - 16.7) < 0.1

# ---------- symmetry of the diamond lattice, coordinates in eighths of a ----------
fcc = [(0, 0, 0), (0, 4, 4), (4, 0, 4), (4, 4, 0)]
atoms = [(x + s, y + s, z + s) for x, y, z in fcc for s in (0, 2)]
crystal = {tuple(c % 8 for c in atom) for atom in atoms}
shifts = [s for s in range(1, 9)
          if {((x + s) % 8, y, z) for x, y, z in crystal} == crystal]
assert shifts == [8]
# quarter turn about the channel centre (y, z) = (a/4, 0), with a shift a/4
screwed = {((x + 2) % 8, (2 + z) % 8, (2 - y) % 8) for x, y, z in crystal}
assert screwed == crystal

# ---------- harmonics of the potential along straight lines ----------
Z = 14
screen = 0.88534 / Z**(1 / 3)
moliere = [(0.35, 0.3), (0.55, 1.2), (0.10, 6.0)]
basis = np.array(atoms) / 8
cells = np.array([(i, j, k) for i in range(-5, 6)
                  for j in range(-5, 6) for k in range(-5, 6)])
sites = a * (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
rows = a * np.array([(x, y + j, z + k) for x, y, z in basis
                     for j in range(-5, 6) for k in range(-5, 6)])
# each row of atoms along x appears exactly once in the basis
assert len({(y % 8, z % 8) for x, y, z in atoms}) == 8


def harmonics_by_sum(y, z, points=32):
    """Fourier coefficients of the potential, from a sum over single atoms."""
    x = np.arange(points) * a / points
    r = np.sqrt((x[:, None] - sites[:, 0])**2
                + (y - sites[:, 1])**2 + (z - sites[:, 2])**2)
    potential = sum(Z * w * np.exp(-b * r / screen) / r
                    for w, b in moliere).sum(axis=1)
    return np.fft.fft(potential) / points


def harmonic_by_rows(n, y, z):
    """The same coefficient from the Fourier formula for atomic rows."""
    rho = np.hypot(y - rows[:, 1], z - rows[:, 2])
    radial = sum(w * k0(rho * np.hypot(b / screen, n * g)) for w, b in moliere)
    return 2 * Z / a * np.sum(radial * np.exp(-1j * n * g * rows[:, 0]))


yc, zc = a / 4, 0.0
offset_nm = 0.02
offset = offset_nm / BOHR_NM
axis = harmonics_by_sum(yc, zc)
shifted = harmonics_by_sum(yc + offset, zc)
for n in range(1, 5):
    assert abs(shifted[n] - harmonic_by_rows(n, yc + offset, zc)) < 1e-7
assert abs(axis[4] - harmonic_by_rows(4, yc, zc)) < 1e-7
assert max(abs(axis[1:4])) < 1e-8 < 1e-3 * abs(axis[4])
step = 1e-3
field = -(harmonics_by_sum(yc + step, zc)
          - harmonics_by_sum(yc - step, zc)) / (2 * step)
assert abs(field[1]) > 1e-3
assert max(abs(field[2]), abs(field[4])) < 1e-5 * abs(field[1])
axis_V4 = 2 * abs(axis[4]) * HARTREE_EV
shifted_V1 = 2 * abs(shifted[1]) * HARTREE_EV
shifted_V4 = 2 * abs(shifted[4]) * HARTREE_EV
field_V1 = 2 * abs(field[1]) * HARTREE_EV / BOHR_NM

# ---------- model crystal on a ring: Bloch states ----------
ring_cells, grid = 4, 44
length = ring_cells * a
depth_eV = 12.0
pulse_strength, pulse_width = 0.003, 1.5
x_grid = np.arange(grid) * length / grid
waves = np.arange(-grid // 2, grid // 2)
energies, states, index = [], [], {}
for block in range(ring_cells):
    m = waves[waves % ring_cells == block]
    h0 = np.diag((2 * np.pi * m / length)**2 / 2)
    coupling = -depth_eV / HARTREE_EV / 2
    h0 = h0 + coupling * (np.eye(len(m), k=1) + np.eye(len(m), k=-1))
    e_block, c_block = np.linalg.eigh(h0)
    plane = np.exp(2j * np.pi * np.outer(x_grid, m) / length) / np.sqrt(grid)
    for band in range(len(m)):
        index[(block, band)] = len(energies)
        energies.append(e_block[band])
        states.append(plane @ c_block[:, band])
energies = np.array(energies)
bloch = np.array(states).T
assert np.allclose(bloch.conj().T @ bloch, np.eye(grid), atol=1e-10)


def pulse(position):
    """Weak potential of the ion on the ring, centred at the given position."""
    distance = (x_grid - position + length / 2) % length - length / 2
    images = sum(np.exp(-(distance + j * length)**2 / (2 * pulse_width**2))
                 for j in (-1, 0, 1))
    return pulse_strength * images / (np.sqrt(2 * np.pi) * pulse_width)


substeps, periods = 80, 40
positions = (np.arange(ring_cells * substeps) + 0.5) * a / substeps
pulses = np.array([pulse(p) for p in positions])
start = index[(0, 0)]


def propagate(speeds, final, scale=1.0):
    """Real-time solution; returns the final-state probability per speed."""
    dt = a / (speeds * substeps)
    free = np.exp(-1j * dt[:, None] * energies)
    kicks = np.exp(-1j * scale * pulses[:, None, :] * dt[None, :, None])
    c = np.zeros((len(speeds), grid), complex)
    c[:, start] = 1
    c *= np.exp(-0.5j * dt[:, None] * energies)
    to_grid, to_states = bloch.T.copy(), bloch.conj().copy()
    for j in range(periods * substeps):
        c = ((c @ to_grid) * kicks[j % len(positions)]) @ to_states
        c *= free
    assert np.allclose(np.sum(abs(c)**2, axis=1), 1, atol=1e-8)
    return abs(c[:, final])**2


cases = [("A", 0, 2, 1), ("B", 0, 2, 2), ("C", 1, 1, 1)]
scan_results = []
stronger = 10.0
for name, block, band, n in cases:
    final = index[(block, band)]
    dk = block * g / ring_cells
    gap = energies[final] - energies[start]
    predicted = gap / (dk + n * g)
    element = np.array([np.vdot(bloch[:, final], w * bloch[:, start])
                        for w in pulses])
    assert np.allclose(element[substeps:2 * substeps],
                       np.exp(-1j * dk * a) * element[:substeps], atol=1e-10)
    cell = slice(0, substeps)
    m_n = np.mean(element[cell] * np.exp(1j * (dk + n * g) * positions[cell]))
    scan = predicted * np.linspace(0.931, 1.101, 69)
    probability = propagate(np.append(scan, predicted), final)
    top = int(np.argmax(probability[:-1]))
    assert 0 < top < len(scan) - 1
    left, mid, right = probability[top - 1:top + 2]
    peak = scan[top] + (scan[1] - scan[0]) * 0.5 * (left - right) / (
        left - 2 * mid + right)
    assert abs(peak / predicted - 1) < 2e-3, (name, peak, predicted)
    first_order = (abs(m_n) * periods * a / predicted)**2
    deviation = probability[-1] / first_order - 1
    # first order omits depletion, which is of the size of the probability
    assert first_order < 0.1
    assert abs(deviation) < 0.05 + first_order, (name, deviation)
    if name == "B":
        # two-step routes lose weight beside the direct one as the pulse weakens
        strong = propagate(np.array([predicted]), final, stronger)[0]
        weak_deviation = deviation
        strong_deviation = strong / (stronger**2 * first_order) - 1
        assert abs(weak_deviation) < 0.25 * abs(strong_deviation), (
            weak_deviation, strong_deviation)
    scan_results.append((name, block / ring_cells, n, gap * HARTREE_EV, predicted,
                         peak, g * peak * HARTREE_EV, probability[-1], first_order))

# ---------- sizes of neglected effects, from rough inputs ----------
passages = 30
stopping = 100.0
path_nm = passages * a_nm
loss_eV = stopping * path_nm
slow_ratio = np.sqrt(1 - loss_eV / proton_eV)
slowing = solve_ivp(lambda s, u: -stopping / (2 * proton_eV * u),
                    (0, path_nm), [1.0], rtol=1e-10, atol=1e-12)
assert abs(slowing.y[0, -1] - slow_ratio) < 1e-7
drift_eV = quantum_eV * (1 - slow_ratio)
width_eV = quantum_eV / passages


def passage_sum(detuning_eV):
    """Relative size of the sum of equal passages at a given detuning."""
    phases = 2 * np.pi * np.arange(passages) * detuning_eV / quantum_eV
    return abs(np.exp(1j * phases).sum()) / passages


assert passage_sum(width_eV) < 1e-10
assert min(passage_sum(f * width_eV) for f in np.linspace(0, 0.95, 20)) > 0.04

thermal_nm = 0.008
thermal = {}
for n in (1, 4):
    phase = n * 2 * np.pi * thermal_nm / a_nm
    thermal[n] = np.exp(-phase**2 / 2)
    average = quad(lambda s: np.cos(phase * s) * np.exp(-s * s / 2)
                   / np.sqrt(2 * np.pi), -10, 10)[0]
    assert abs(average - thermal[n]) < 1e-8
expansion, heating = 3e-6, 500.0
heated_change = quantum_eV * (1 / (1 + expansion * heating) - 1)
beta2 = (SPEED_AU / const.c)**2
gamma = 1 / np.sqrt(1 - beta2)
relativistic = (gamma - 1) * const.m_p * const.c**2 / const.e / proton_eV - 1
assert abs(relativistic / (0.75 * beta2) - 1) < 1e-3

# ---------- output ----------
print(f"silicon cube edge a: {a_nm:.4f} nm")
print(f"one atomic unit of speed: {SPEED_AU:.4e} m/s")
print(f"repeat time a/v: {period_s * 1e15:.4f} fs")
print(f"fundamental quantum Q = h v/a: {quantum_eV:.2f} eV")
print(f"fourth harmonic 4Q: {4 * quantum_eV:.1f} eV")
print(f"proton energy at this speed: {proton_eV / 1e3:.2f} keV")
print(f"valence electron density (4 per atom): {density * 1e-27:.1f} per nm^3")
print(f"free-electron plasma energy: {plasma_eV:.2f} eV")
print(f"shortest lattice shift along [100]: {shifts[0] / 8:.2f} a")
print("Moliere atoms, amplitudes of harmonics along the path:")
print(f"  channel centre, potential, n=4: {axis_V4:.3f} V")
print(f"  channel centre, potential, largest of n=1..3: "
      f"{2 * max(abs(axis[1:4])) * HARTREE_EV:.0e} V")
print(f"  channel centre, sideways field (y), n=1: {field_V1:.2f} V/nm")
print(f"  sideways offset used: {offset_nm:.2f} nm")
print(f"  offset line, potential, n=1: {shifted_V1:.3f} V")
print(f"  offset line, potential, n=4: {shifted_V4:.3f} V")
print(f"model crystal: {ring_cells} cells, cosine amplitude {depth_eV:.1f} eV")
print(f"pulse: area {pulse_strength * HARTREE_EV * BOHR_NM:.5f} eV nm, "
      f"width (std) {pulse_width * BOHR_NM:.4f} nm")
print(f"cells crossed in each propagation: {periods}")
for name, frac, n, gap_eV, pred, peak, q_peak, p_real, p_first in scan_results:
    print(f"transition {name}: dk = {frac:.2f} x 2pi/a, n = {n}")
    print(f"  energy difference: {gap_eV:.3f} eV")
    print(f"  speed from rule: {pred:.4f}, from dynamics: {peak:.4f} atomic units")
    print(f"  h v/a at the found peak: {q_peak:.3f} eV")
    print(f"  energy difference / (h v/a): {gap_eV / q_peak:.3f}")
    print(f"  probability, dynamics: {p_real:.3e}, first order: {p_first:.3e}")
print(f"B, deviation from first order: {100 * weak_deviation:.2f} %")
print(f"B, same with pulse {stronger:.0f} times stronger: "
      f"{100 * strong_deviation:.2f} %")
print(f"rough stopping used: {stopping:.0f} eV/nm")
print(f"path of {passages} cells: {path_nm:.1f} nm, loss {loss_eV / 1e3:.2f} keV")
print(f"fall of Q over this path: {drift_eV:.2f} eV")
print(f"line centre to first zero, Q/{passages}: {width_eV:.2f} eV")
print(f"rough thermal displacement along path (rms): {thermal_nm:.3f} nm")
print(f"factor from motion along path only, harmonic 1: {thermal[1]:.4f}, harmonic 4: {thermal[4]:.4f}")
print(f"change of Q on heating by {heating:.0f} K "
      f"(rough expansion {expansion:.0e} per K): {heated_change:.3f} eV")
print(f"relativistic correction to proton energy: {relativistic:.1e} (relative)")
print("every check passed")
```

Printed output:

```
silicon cube edge a: 0.5431 nm
one atomic unit of speed: 2.1877e+06 m/s
repeat time a/v: 0.2483 fs
fundamental quantum Q = h v/a: 16.66 eV
fourth harmonic 4Q: 66.6 eV
proton energy at this speed: 24.98 keV
valence electron density (4 per atom): 199.8 per nm^3
free-electron plasma energy: 16.60 eV
shortest lattice shift along [100]: 1.00 a
Moliere atoms, amplitudes of harmonics along the path:
  channel centre, potential, n=4: 0.136 V
  channel centre, potential, largest of n=1..3: 8e-16 V
  channel centre, sideways field (y), n=1: 125.71 V/nm
  sideways offset used: 0.02 nm
  offset line, potential, n=1: 2.625 V
  offset line, potential, n=4: 0.174 V
model crystal: 4 cells, cosine amplitude 12.0 eV
pulse: area 0.00432 eV nm, width (std) 0.0794 nm
cells crossed in each propagation: 40
transition A: dk = 0.00 x 2pi/a, n = 1
  energy difference: 16.108 eV
  speed from rule: 0.9669, from dynamics: 0.9667 atomic units
  h v/a at the found peak: 16.104 eV
  energy difference / (h v/a): 1.000
  probability, dynamics: 3.191e-05, first order: 3.188e-05
transition B: dk = 0.00 x 2pi/a, n = 2
  energy difference: 16.108 eV
  speed from rule: 0.4834, from dynamics: 0.4833 atomic units
  h v/a at the found peak: 8.051 eV
  energy difference / (h v/a): 2.001
  probability, dynamics: 2.077e-05, first order: 2.041e-05
transition C: dk = 0.25 x 2pi/a, n = 1
  energy difference: 9.559 eV
  speed from rule: 0.4590, from dynamics: 0.4590 atomic units
  h v/a at the found peak: 7.647 eV
  energy difference / (h v/a): 1.250
  probability, dynamics: 3.560e-04, first order: 3.553e-04
B, deviation from first order: 1.73 %
B, same with pulse 10 times stronger: 17.77 %
rough stopping used: 100 eV/nm
path of 30 cells: 16.3 nm, loss 1.63 keV
fall of Q over this path: 0.55 eV
line centre to first zero, Q/30: 0.56 eV
rough thermal displacement along path (rms): 0.008 nm
factor from motion along path only, harmonic 1: 0.9957, harmonic 4: 0.9338
change of Q on heating by 500 K (rough expansion 3e-06 per K): -0.025 eV
relativistic correction to proton energy: 4.0e-05 (relative)
every check passed
```
